# Wafer rotation and once-around heating nonuniformity in rapid thermal processing: a program that tests the result

```python
"""
Result under test: a thin wafer rotating at angular speed W under a heating
pattern q0 + q1*cos(phi) fixed in the chamber has a periodic temperature
amplitude smaller than that of the wafer at rest by
    R = 1/sqrt(1 + (W*tau)^2),   tau = C/(4*e*sigma*T0^3).
C: heat capacity per area, e: sum of the emissivities of both faces,
sigma: Stefan-Boltzmann constant, T0: mean temperature, phi: chamber angle.
Checks integrate the full T^4 balance in time; conduction along and through
the wafer is sized with finite-volume solutions.
"""
import numpy as np
from scipy.constants import Stefan_Boltzmann as sigma
from scipy.integrate import solve_ivp
from scipy.linalg import solve_banded
from scipy.special import ive

# Inputs; silicon properties are rough values near 1300 K (SI units)
rpm, tau = 90.0, 2.5
density, specific_heat, conductivity = 2330.0, 950.0, 25.0
thickness, radius = 775e-6, 0.150
face_emissivity = 0.68
flux_variation = 0.04
target_amplitude = 0.25
gas_conductivity, gas_gap = 0.07, 0.010

emit = 2 * face_emissivity
C = density * specific_heat * thickness
diffusivity = conductivity / (density * specific_heat)
W = 2 * np.pi * rpm / 60
T0 = (C / (4 * emit * sigma * tau)) ** (1 / 3)
h = 4 * emit * sigma * T0**3
q0 = emit * sigma * T0**4
q1 = flux_variation * q0
R = 1 / np.sqrt(1 + (W * tau) ** 2)
static_amp = q1 / h
rotating_amp = R * static_amp

samples = 256
angles = 2 * np.pi * np.arange(samples) / samples


def last_turn(profile, variation, speed, emissivity_sum, turns=80):
    """Temperature of one wafer point over the last turn, full T^4 law."""
    mean_flux = emissivity_sum * sigma * T0**4
    period = 2 * np.pi / speed

    def rate(t, y):
        flux = mean_flux * (1 + variation * profile(speed * t))
        return (flux - emissivity_sum * sigma * y**4) / C

    sol = solve_ivp(rate, (0, turns * period), [T0], method="DOP853",
                    t_eval=(turns - 1) * period + angles / speed,
                    rtol=1e-10, atol=1e-9, max_step=period / 12)
    assert sol.success
    return sol.y[0]


def half_range(values):
    return (values.max() - values.min()) / 2


# Once-around pattern: nonlinear rotation against nonlinear rest state
turning = last_turn(np.cos, flux_variation, W, emit)
resting = T0 * (1 + flux_variation * np.cos(angles)) ** 0.25
ratio_nonlinear = half_range(turning) / half_range(resting)
assert abs(ratio_nonlinear / R - 1) < 3e-3
assert abs(half_range(resting) / static_amp - 1) < 3e-3
lag = np.degrees(np.arctan(W * tau))
lag_numeric = -np.degrees(np.angle(np.fft.fft(turning)[1]))
assert abs(lag_numeric - lag) < 0.1

# Localized hot spot: every angular order has its own factor
def hot_spot(phi):
    return np.exp(4 * (np.cos(phi) - 1))


small = 1e-3
spot_turning = np.fft.fft(last_turn(hot_spot, small, W, emit) - T0)
spot_resting = np.fft.fft(T0 * (1 + small * hot_spot(angles)) ** 0.25 - T0)
order_factor = []
for m in range(4):
    numeric = spot_turning[m] / spot_resting[m]
    formula = 1 / (1 + 1j * m * W * tau)
    assert abs(numeric / formula - 1) < 3e-3
    order_factor.append(abs(numeric))

# Half the emissivity at the same q1: rest value doubles, rotating one stays
half_emit_turning = half_range(
    last_turn(np.cos, 2 * flux_variation, W, emit / 2))
half_emit_resting = half_range(
    T0 * (1 + 2 * flux_variation * np.cos(angles)) ** 0.25)
fast_limit = q1 / (C * W)
assert abs(half_emit_turning / half_range(turning) - 1) < 5e-3
assert abs(half_emit_resting / half_range(resting) - 2) < 1e-2
assert abs(half_range(turning) / fast_limit - 1) < 5e-3

# Speed needed for the target amplitude
W_target = np.sqrt((static_amp / target_amplitude) ** 2 - 1) / tau
reached = half_range(last_turn(np.cos, flux_variation, W_target, emit))
assert abs(reached / target_amplitude - 1) < 5e-3

# Start from a uniform wafer: pattern amplitude on a ring after half a turn
ring = 2 * np.pi * np.arange(24) / 24
half_turn = np.pi / W


def ring_rate(t, y):
    return (q0 * (1 + small * np.cos(ring + W * t)) - emit * sigma * y**4) / C


ring_sol = solve_ivp(ring_rate, (0, half_turn), np.full(24, T0),
                     method="DOP853", rtol=1e-11, atol=1e-10)
ring_amp = abs(2 * np.mean((ring_sol.y[:, -1] - T0) * np.exp(-1j * ring)))
start_numeric = ring_amp / (R * small * T0 / 4)
start_factor = abs(np.exp(1j * W * half_turn) - np.exp(-half_turn / tau))
assert abs(start_numeric / start_factor - 1) < 3e-3

# Lateral conduction: tilted pattern (r/radius)*cos(phi), insulated edge
def disc_formula(r, s):
    kappa = np.sqrt(complex(s) / diffusivity)
    z = kappa * radius
    slope = (ive(0, z) + ive(2, z)) / 2
    bessel = ive(1, kappa * r) * np.exp(kappa.real * (r - radius)) / slope
    return (r / radius - bessel / z) / s


def disc_numeric(s, cells):
    dr = radius / cells
    r = (np.arange(cells) + 0.5) * dr
    outer = diffusivity * (r + dr / 2) / (r * dr**2)
    inner = diffusivity * (r - dr / 2) / (r * dr**2)
    outer[-1] = 0.0
    bands = np.zeros((3, cells), complex)
    bands[0, 1:] = -outer[:-1]
    bands[1] = s + outer + inner + diffusivity / r**2
    bands[1, 0] -= inner[0]
    bands[2, :-1] = -inner[1:]
    return r, solve_banded((1, 1), bands, r / radius)


for s in (1 / tau, 1 / tau + 1j * W):
    r, field = disc_numeric(s, 6000)
    error = np.max(abs(field - disc_formula(r, s))) * abs(s)
    assert error < 2e-4


def disc_ratio(r):
    return abs(disc_formula(r, 1 / tau + 1j * W) / disc_formula(r, 1 / tau))


edge_static_loss = 1 - abs(disc_formula(radius, 1 / tau)) / tau
ratio_edge, ratio_middle = disc_ratio(radius), disc_ratio(radius / 2)
assert abs(ratio_middle / R - 1) < 1e-4

# Drop through the thickness: heated front face, both faces radiate
def front_response(speed, nodes=401):
    dz = thickness / (nodes - 1)
    width = np.full(nodes, dz)
    width[[0, -1]] = dz / 2
    link = conductivity / dz
    diagonal = 1j * speed * density * specific_heat * width + 2 * link
    diagonal[[0, -1]] += h / 2 - link
    bands = np.zeros((3, nodes), complex)
    bands[0, 1:] = -link
    bands[1] = diagonal
    bands[2, :-1] = -link
    source = np.zeros(nodes)
    source[0] = 1.0
    return solve_banded((1, 1), bands, source)[0]


front_rest, front_turn = front_response(0.0), front_response(W)
thick_rest = 1 / h + thickness / (4 * conductivity)
thick_turn = 1 / (h + 1j * W * C) + thickness / (3 * conductivity)
assert abs(front_rest / thick_rest - 1) < 1e-3
assert abs(front_turn / thick_turn - 1) < 1e-2
ratio_front = abs(front_turn / front_rest)

# Gas conduction from both faces shortens the relaxation time
h_gas = 2 * gas_conductivity / gas_gap
tau_gas = C / (h + h_gas)
ratio_gas = 1 / np.sqrt(1 + (W * tau_gas) ** 2)

combined_inner = R * (ratio_front / R) * (ratio_gas / R)
combined_edge = combined_inner * ratio_edge / R
assert 0.035 < R < 0.045
assert combined_edge < 0.05

print(f"rotation speed: {rpm:.0f} rpm")
print(f"angular speed W: {W:.3f} rad/s")
print(f"relaxation time tau: {tau:.1f} s")
print(f"W*tau: {W*tau:.2f} (no unit)")
print(f"amplitude ratio R, formula: {100*R:.2f} %")
print(f"amplitude ratio, full T^4 integration: {100*ratio_nonlinear:.2f} %")
print(f"lag angle, formula: {lag:.2f} deg")
print(f"lag angle, full T^4 integration: {lag_numeric:.2f} deg")
print(f"density: {density:.0f} kg/m3")
print(f"specific heat (rough): {specific_heat:.0f} J/(kg K)")
print(f"wafer thickness: {thickness*1e6:.0f} um")
print(f"wafer radius: {radius*1e3:.0f} mm")
print(f"emissivity of each face (rough): {face_emissivity:.2f} (no unit)")
print(f"heat capacity per area C: {C:.0f} J/(m2 K)")
print(f"temperature T0 at which tau holds: {T0:.0f} K")
print(f"same temperature: {T0-273.15:.0f} deg C")
print(f"radiative coefficient h: {h:.0f} W/(m2 K)")
print(f"mean absorbed flux q0: {q0/1e3:.1f} kW/m2")
print(f"flux variation q1/q0: {100*flux_variation:.0f} %")
print(f"flux amplitude q1: {q1/1e3:.2f} kW/m2")
print(f"static amplitude: {static_amp:.2f} K")
print(f"rotating amplitude: {rotating_amp:.3f} K")
print(f"fast-limit amplitude q1/(C W): {fast_limit:.3f} K")
print(f"half emissivity, same q1, static: {half_emit_resting:.2f} K")
print(f"half emissivity, same q1, rotating: {half_emit_turning:.3f} K")
for m, factor in enumerate(order_factor):
    print(f"hot spot, angular order {m}, factor: {100*factor:.2f} %")
print(f"time of half a turn: {half_turn:.3f} s")
print(f"start-up factor at half a turn, formula: {start_factor:.3f}")
print(f"start-up factor, ring integration: {start_numeric:.3f}")
print(f"start-up amplitude at half a turn: {start_factor*rotating_amp:.2f} K")
print(f"target amplitude: {target_amplitude:.2f} K")
print(f"speed for target: {W_target*60/(2*np.pi):.0f} rpm")
print(f"amplitude integrated at that speed: {reached:.3f} K")
print(f"thermal conductivity (rough): {conductivity:.0f} W/(m K)")
print(f"thermal diffusivity: {diffusivity*1e6:.1f} mm2/s")
print(f"conduction length at rest: {np.sqrt(diffusivity*tau)*1e3:.1f} mm")
print(f"conduction length rotating: {np.sqrt(diffusivity/W)*1e3:.1f} mm")
print(f"static amplitude lost at insulated edge: {100*edge_static_loss:.1f} %")
print(f"ratio at insulated edge with conduction: {100*ratio_edge:.2f} %")
print(f"ratio at half radius with conduction: {100*ratio_middle:.2f} %")
print(f"ratio on front face with thickness drop: {100*ratio_front:.2f} %")
print(f"gas conductivity (rough): {gas_conductivity:.2f} W/(m K)")
print(f"gas gap on each side: {gas_gap*1e3:.0f} mm")
print(f"gas coefficient, both faces: {h_gas:.0f} W/(m2 K)")
print(f"relaxation time with gas: {tau_gas:.2f} s")
print(f"ratio with gas conduction: {100*ratio_gas:.2f} %")
print(f"combined estimate away from edge: {100*combined_inner:.2f} %")
print(f"combined estimate at insulated edge: {100*combined_edge:.2f} %")
print("verified")
```

It prints:

```
rotation speed: 90 rpm
angular speed W: 9.425 rad/s
relaxation time tau: 2.5 s
W*tau: 23.56 (no unit)
amplitude ratio R, formula: 4.24 %
amplitude ratio, full T^4 integration: 4.24 %
lag angle, formula: 87.57 deg
lag angle, full T^4 integration: 87.57 deg
density: 2330 kg/m3
specific heat (rough): 950 J/(kg K)
wafer thickness: 775 um
wafer radius: 150 mm
emissivity of each face (rough): 0.68 (no unit)
heat capacity per area C: 1715 J/(m2 K)
temperature T0 at which tau holds: 1305 K
same temperature: 1032 deg C
radiative coefficient h: 686 W/(m2 K)
mean absorbed flux q0: 223.9 kW/m2
flux variation q1/q0: 4 %
flux amplitude q1: 8.96 kW/m2
static amplitude: 13.05 K
rotating amplitude: 0.554 K
fast-limit amplitude q1/(C W): 0.554 K
half emissivity, same q1, static: 26.14 K
half emissivity, same q1, rotating: 0.554 K
hot spot, angular order 0, factor: 100.02 %
hot spot, angular order 1, factor: 4.24 %
hot spot, angular order 2, factor: 2.12 %
hot spot, angular order 3, factor: 1.42 %
time of half a turn: 0.333 s
start-up factor at half a turn, formula: 1.875
start-up factor, ring integration: 1.875
start-up amplitude at half a turn: 1.04 K
target amplitude: 0.25 K
speed for target: 199 rpm
amplitude integrated at that speed: 0.250 K
thermal conductivity (rough): 25 W/(m K)
thermal diffusivity: 11.3 mm2/s
conduction length at rest: 5.3 mm
conduction length rotating: 1.1 mm
static amplitude lost at insulated edge: 3.6 %
ratio at insulated edge with conduction: 4.38 %
ratio at half radius with conduction: 4.24 %
ratio on front face with thickness drop: 4.31 %
gas conductivity (rough): 0.07 W/(m K)
gas gap on each side: 10 mm
gas coefficient, both faces: 14 W/(m2 K)
relaxation time with gas: 2.45 s
ratio with gas conduction: 4.33 %
combined estimate away from edge: 4.40 %
combined estimate at insulated edge: 4.54 %
verified
```
